\section*{Margin comments on the finite-temperature Friedel rule}

\textbf{Conventions.} Carriers of one kind fill $g_v$ equal parabolic, isotropic valleys of mass $m$ with two spin states. They are independent particles with $E=\frac{1}{2}\hbar^2k^2/m$ and $f(E)=1/(e^{(E-\mu)/k_BT}+1)$. The chemical potential $\mu$ is fixed far from the impurity, and $f'=df/dE$. The impurity charge has magnitude $Ze$; $s=+1$ if it attracts the carriers, $s=-1$ if it repels them. Its screened potential energy $V(r)$ is central, and $U=(2/\hbar^2)\,mV$. The permittivity is $\varepsilon=\varepsilon_r\varepsilon_0$. Phase shifts vanish as $E\to\infty$. Other carriers and other impurities do not respond.

\subsection*{1. Beside ``the phase shifts count the carriers''}

\textbf{Problem.} Find the number $\Delta N$ of carriers that the impurity adds, and the value that neutrality demands.

\textbf{Solution.} Put a hard wall at a large radius $L$. The radial function near the wall is proportional to $\sin(kr-l\pi/2+\delta_l)$, so the allowed $k$ obey
\begin{equation}
kL-\frac{l\pi}{2}+\delta_l(k)=n\pi ,\qquad n\ \mbox{integer}.
\end{equation}
Without the impurity $\delta_l=0$. The impurity therefore adds $(1/\pi)(d\delta_l/dE)\,dE$ levels in $dE$ for each $l$, $m_l$, spin and valley. Bound levels $E_b$ are counted separately:
\begin{equation}
\Delta N=2g_v\sum_l(2l+1)\left[\sum_b f(E_b)+\frac1\pi\int_0^\infty f\,\frac{d\delta_l}{dE}\,dE\right].
\label{rule}
\end{equation}
Complete screening leaves no net charge inside a large sphere, by Gauss's law. Hence
\begin{equation}
\Delta N=sZ .
\label{neutral}
\end{equation}
A repulsive impurity has $\Delta N=-Z$: it displaces $Z$ carriers.

\subsection*{2. Beside ``integrate by parts''}

\textbf{Problem.} Move the derivative in (\ref{rule}) from $\delta_l$ to $f$ without losing the term at $E=0$.

\textbf{Solution.} Levinson's theorem gives $\delta_l(0)=n_l\pi$ for $n_l$ bound levels, provided that none sits exactly at threshold. The upper boundary term vanishes with $f$, and the lower one is $-n_lf(0)$. Sharing it among the $n_l$ levels gives
\begin{equation}
\Delta N=2g_v\sum_l(2l+1)\left[\sum_b\{f(E_b)-f(0)\}+\frac1\pi\int_0^\infty(-f')\,\delta_l\,dE\right].
\label{parts}
\end{equation}
A level that has just become bound has $E_b\to0$, so its brace starts from zero. Without bound levels the integral alone remains.

\subsection*{3. Beside ``in Born approximation''}

\textbf{Problem.} Sum the first-order phase shifts over all $l$.

\textbf{Solution.} To first order in $V$,
\begin{equation}
\delta_l^{(1)}=-k\int_0^\infty U(r)\,j_l^2(kr)\,r^2\,dr .
\end{equation}
The sum over $l$ follows from the plane wave $e^{ikr\cos\theta}=\sum_l(2l+1)i^lj_l(kr)P_l(\cos\theta)$. Its squared modulus is 1, and the angular average of $P_lP_{l'}$ is $\delta_{ll'}/(2l+1)$, where $\delta_{ll'}$ is the Kronecker symbol. Therefore
\begin{equation}
\sum_l(2l+1)j_l^2(kr)=1 .
\end{equation}
With the density of states per valley, both spins included, $g(E)=mk/(\pi^2\hbar^2)$, this yields
\begin{equation}
\frac2\pi\sum_l(2l+1)\delta_l^{(1)}=-g(E)\int V\,d^3r .
\label{born}
\end{equation}
The shape of $V$ has dropped out; its volume integral remains.

\subsection*{4. Beside ``which is the Dingle length''}

\textbf{Problem.} Take the Yukawa form
\begin{equation}
V(r)=-\frac{sZe^2}{4\pi\varepsilon r}\,e^{-\kappa r},\qquad \lambda=\frac1\kappa ,
\end{equation}
and find the $\lambda$ for which the first-order phase shifts obey the rule.

\textbf{Solution.} The sum (\ref{born}) vanishes at $E=0$, so there is no threshold term at this order. The carrier density is $n=g_v\int_0^\infty g f\,dE$, and $\partial f/\partial\mu=-f'$. Thus
\begin{equation}
\Delta N^{(1)}=-\frac{\partial n}{\partial\mu}\int V\,d^3r
=sZ\,\frac{e^2}{\varepsilon\kappa^2}\,\frac{\partial n}{\partial\mu}.
\end{equation}
Condition (\ref{neutral}) then fixes
\begin{equation}
\kappa_D^2=\frac1{\lambda_D^2}=\frac{e^2}{\varepsilon}\frac{\partial n}{\partial\mu}
=\frac{4g_v}{\pi a}\int_0^\infty(-f')\,k\,dE,\qquad a=\frac{4\pi\varepsilon\hbar^2}{me^2}.
\label{dingle}
\end{equation}
This is the Dingle length $\lambda_D$. Both $s$ and $Z$ have cancelled: at first order, attractive and repulsive impurities share one length at any temperature.

\subsection*{5. Beside ``beyond the Born approximation''}

\textbf{Problem.} Add the second-order phase shifts and find the first change of $\lambda$ with $Z$.

\textbf{Solution.} The forward scattering amplitude is $F=k^{-1}\sum_l(2l+1)e^{i\delta_l}\sin\delta_l$. Since $\sin\delta_l\cos\delta_l=\delta_l+O(\delta_l^3)$, the second-order phase sum is $k\,\mathrm{Re}\,F^{(2)}$. Iterating the scattering equation once gives
\begin{equation}
F^{(2)}=\frac1{16\pi^2}\int\!\!\int U(r)U(r')\,
\frac{e^{ik\rho-i\mathbf k\cdot(\mathbf r-\mathbf r')}}{\rho}\,d^3r\,d^3r',\qquad \rho=|\mathbf r-\mathbf r'| .
\end{equation}
At fixed separation the two potentials enter through their overlap $C(\rho)$. Here $U=-(2sZ/a)e^{-\kappa r}/r$. With the distances $r,r'$ from the two centres as coordinates, the volume element is $(2\pi/\rho)\,rr'\,dr\,dr'$, where $|r-r'|<\rho<r+r'$. The integral is elementary in $r+r'$ and $r-r'$:
\begin{equation}
C(\rho)=\frac{4Z^2}{a^2}\,\frac{2\pi}{\kappa}\,e^{-\kappa\rho}.
\end{equation}
Averaging $e^{-i\mathbf k\cdot(\mathbf r-\mathbf r')}$ over angles gives $\sin(k\rho)/(k\rho)$, so
\begin{equation}
\mathrm{Re}\,F^{(2)}=\frac1{4\pi k}\int_0^\infty C(\rho)\cos(k\rho)\sin(k\rho)\,d\rho
=\frac{2Z^2}{a^2\kappa(\kappa^2+4k^2)} .
\end{equation}
Through second order the phase sum is therefore
\begin{equation}
\sum_l(2l+1)\delta_l=\frac{2sZk}{a\kappa^2}+\frac{2Z^2k}{a^2\kappa(\kappa^2+4k^2)} .
\label{second}
\end{equation}
The first term changes sign with $s$; the second does not. Both vanish at $k=0$. If the Dingle value $\kappa_D$ is kept, the rule's left side becomes
\begin{equation}
\Delta N=sZ+\gamma Z^2,\qquad
\gamma=\frac{4g_v}{\pi a^2\kappa_D}\int_0^\infty(-f')\,\frac{k}{\kappa_D^2+4k^2}\,dE>0 .
\label{gamma}
\end{equation}
To restore $\Delta N=sZ$, let $\kappa$ depend on $Z$. The first term of $\Delta N$ scales as $\kappa_D^2/\kappa^2$, and the third-order phase shifts change $\kappa^2$ by terms of order $Z^2$. Hence
\begin{equation}
\kappa^2=\kappa_D^2\,(1+sZ\gamma)+O(Z^2),\qquad
\lambda=\lambda_D\left(1-\frac{sZ\gamma}2\right)+O(Z^2).
\label{length}
\end{equation}
At this order an attractive centre needs a shorter length and a repulsive one a longer length. For electrons, these are donors and acceptors respectively; for holes the roles are exchanged.

\subsection*{6. Beside ``a doubly charged native acceptor in HgCdTe''}

\textbf{Problem.} A native acceptor of charge $-Ze$ with $Z=$ 2 sits in n-type HgCdTe at 77 K, where the electron density far from it is 2 × 10¹⁶ cm$^{-3}$. Model the host by one parabolic valley ($g_v=$ 1, assumed), an assumed mass of 0.015 free-electron masses and an assumed $\varepsilon_r$ of 17. Find the acceptor's screening length through first order in $Z$, and compare it with that of a donor of charge $+e$ in the same electron gas.

\textbf{Solution.} Electrons are repelled by the acceptor, so $s=-1$, and the rule demands $\Delta N=-Z$. There are no bound electron levels.

The density fixes $\eta=\mu/k_BT$ through
\begin{equation}
n=N_c\mathcal F_{1/2}(\eta),\qquad
N_c=2g_v\left(\frac{mk_BT}{2\pi\hbar^2}\right)^{3/2},\qquad
\frac{\partial n}{\partial\mu}=\frac{N_c}{k_BT}\,\mathcal F_{-1/2}(\eta),
\end{equation}
where $\mathcal F_j$ is the Fermi--Dirac integral normalised by $1/\Gamma(j+1)$. The model gives $\eta=$ 2.33, a Bohr length $a$ of 60.0 nm and, from (\ref{dingle}), a Dingle length of 25.5 nm.

The integral in (\ref{gamma}) gives $\gamma=$ 0.0261. With the Dingle length left unchanged, the phase shifts through second order displace 1.90 electrons instead of 2. The acceptor is then incompletely screened, and its potential must reach farther. Equation (\ref{length}) becomes
\begin{equation}
\lambda_{\rm acceptor}=\lambda_D(1+\gamma),\qquad
\lambda_{\rm donor}=\lambda_D\left(1-\frac{\gamma}{2}\right),
\end{equation}
which gives 26.2 nm for the acceptor and 25.2 nm for the donor.

The donor attracts electrons, so the absence of bound levels needs proof. Bargmann's bound excludes them for a central potential if $\int_0^\infty r|U|\,dr=2\lambda/a<1$. At the Dingle length this quantity is 0.850, and the donor's shorter length makes it smaller still. The integral in (\ref{parts}) therefore suffices for both centres.

In this model one Yukawa length cannot satisfy the second-order rule for both centres: the acceptor's length lies above $\lambda_D$ and the donor's below it.